\section*{Transport and quantum lifetimes for remote dopants near a two-dimensional gas}

\section{Definitions and conventions}

A degenerate electron gas of sheet density $n$ fills a plane of zero thickness. It has one isotropic parabolic band of mass $m$, one valley and two spin states, so $n=k_F^2/(2\pi)$. The surrounding material has dielectric constant $\kappa$ everywhere. Singly charged donors of sheet density $N$ lie in a parallel plane at distance $d$, at random and mutually independent positions. The algebra uses atomic units, $\hbar=e=m_e=1$.

Two lifetimes describe the scattering of an electron at the Fermi energy. The quantum lifetime $\tau_q$ is the inverse of the total rate at which the electron leaves its momentum state. The amplitude of that state decays as $e^{-t/2\tau_q}$, so one cyclotron period $2\pi/\omega_c$ reduces it by the Dingle factor $e^{-\pi/\omega_c\tau_q}$. The transport lifetime $\tau_t$ is the relaxation time of the current and sets the mobility $\mu=\tau_t/m$.

Scattering is treated as elastic, in the Born approximation, with static linear screening in the random-phase approximation. Within this model the result is
\begin{equation}
\frac{\tau_t}{\tau_q}\to(2k_Fd)^2
\quad\text{when}\quad k_Fd\gg1\ \text{and}\ q_sd\gg1,
\label{law}
\end{equation}
where $q_s=2m/\kappa$ is the screening wavevector. Large $k_Fd$ is not sufficient by itself. Both conditions are met if $d$ grows at fixed density.

\section{The screened potential of one donor}

For in-plane wavevector $q$, the Poisson equation for a unit charge at height $z=0$ is
$(\partial_z^2-q^2)\phi=-4\pi\delta(z)/\kappa$. Its decaying solution is $\phi=2\pi e^{-q|z|}/(\kappa q)$, whose slope jumps by $-4\pi/\kappa$ at the charge, as required. A donor at distance $d$ therefore gives an electron the bare potential energy
\begin{equation}
V_0(q)=-\frac{2\pi}{\kappa q}e^{-qd}.
\label{bare}
\end{equation}

The gas responds with a density change $\delta n=-\Pi V$, where
\begin{equation}
\Pi(q)=2\int\!\frac{d^2k}{(2\pi)^2}\,
\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{E_{\mathbf k+\mathbf q}-E_{\mathbf k}} .
\end{equation}
The substitution $\mathbf k\to-\mathbf k-\mathbf q$ shows that the two terms contribute equally, as principal values. With $\mathbf q$ along $x$, the energy difference is $q(k_x+q/2)/m$, and the $k_y$ integral over the Fermi disc gives $2\sqrt{k_F^2-k_x^2}$. Hence, with $a=q/2$,
\begin{equation}
\Pi=\frac{2m}{\pi^2q}\,P\!\!\int_{-k_F}^{k_F}\!\frac{\sqrt{k_F^2-x^2}}{x+a}\,dx .
\label{pv}
\end{equation}
Writing $k_F^2-x^2=(k_F^2-a^2)+(a-x)(a+x)$ splits the integrand into
\begin{equation}
\frac{k_F^2-a^2}{(x+a)\sqrt{k_F^2-x^2}}+\frac{a-x}{\sqrt{k_F^2-x^2}} .
\end{equation}
The second part integrates to $\pi a$. In the first, put $x=k_F\cos\varphi$ and $t=\tan(\varphi/2)$. For $a<k_F$ it becomes proportional to $P\int_0^\infty dt/(t^2-t_0^2)$, with $t_0^2=(k_F+a)/(k_F-a)$. The antiderivative $(2t_0)^{-1}\ln|(t-t_0)/(t+t_0)|$ vanishes at both ends, and its singular parts cancel at $t_0$, so this part is zero. Therefore $\Pi=m/\pi$ for $q<2k_F$, and by continuity at $q=2k_F$. Elastic scattering on the Fermi circle needs no larger $q$.

The total potential obeys $V=V_0+(2\pi/\kappa q)\,\delta n=V_0-(2\pi/\kappa q)\Pi V$. Solving for $V$ gives
\begin{equation}
V(q)=-\frac{2\pi e^{-qd}}{\kappa(q+q_s)},\qquad q_s=\frac{2\pi\Pi}{\kappa}=\frac{2m}{\kappa}.
\label{screened}
\end{equation}
The exponential expresses the averaging of short-wavelength structure over the distance $d$. It confines scattering to $q\lesssim1/d$.

\section{The two scattering rates}

In area $A$ the matrix element for momentum transfer $\mathbf q$ is $A^{-1}V(q)\sum_j e^{-i\mathbf q\cdot\mathbf R_j}$. For independent random positions and $\mathbf q\neq0$, the cross terms in the squared sum average to zero, leaving the number of donors, $NA$. The golden rule then gives
\begin{equation}
\frac1{\tau_q}=2\pi N\int\!\frac{d^2k'}{(2\pi)^2}|V(q)|^2\delta(E-E')
=\frac{Nm}{\pi}\int_0^\pi|V(q)|^2d\theta ,
\label{tq}
\end{equation}
because $d^2k'=m\,dE'\,d\theta$ and the angles $\pm\theta$ contribute equally. On the Fermi circle $q=2k_F\sin(\theta/2)$.

For transport, let a force $\mathcal F$ act along $x$ and write $f=f_0+(-\partial f_0/\partial E)\,g(\theta)$. If $w(\alpha)$ is the rate per unit angle for deflection by $\alpha$, the linearised Boltzmann equation is
\begin{equation}
-\mathcal F v_F\cos\theta=\int_{-\pi}^{\pi}w(\alpha)\,[g(\theta+\alpha)-g(\theta)]\,d\alpha .
\end{equation}
Try $g=C\cos\theta$. Since $w$ is even, the $\sin\theta\sin\alpha$ term of $\cos(\theta+\alpha)$ integrates to zero, and the right side is $-C\cos\theta\int w(1-\cos\alpha)\,d\alpha$. Thus $C=\mathcal F v_F\tau_t$, with
\begin{equation}
\frac1{\tau_t}=\frac{Nm}{\pi}\int_0^\pi|V(q)|^2(1-\cos\theta)\,d\theta,
\qquad 1-\cos\theta=\frac{q^2}{2k_F^2}.
\label{tt}
\end{equation}
This $g$ is a shift of the Fermi disc by momentum $\mathcal F\tau_t$, which gives drift velocity $\mathcal F\tau_t/m$ and confirms $\mu=\tau_t/m$.

\section{The ratio at large distance}

The change of variable from angle to wavevector is
$d\theta=dq/[k_F\sqrt{1-q^2/4k_F^2}]$. When $k_Fd\gg1$, the factor $e^{-2qd}$ restricts the integrals to $q\ll k_F$. The square root can be replaced by one and the upper limit by infinity. With $u=2qd$ and $s=2q_sd$, common factors cancel between (\ref{tq}) and (\ref{tt}):
\begin{equation}
\frac{\tau_t}{\tau_q}=2k_F^2(2d)^2\frac{I_0}{I_2}
=(2k_Fd)^2F(s),\quad F=\frac{2I_0}{I_2},\quad
I_j=\int_0^\infty\!\frac{u^je^{-u}}{(u+s)^2}du .
\label{F}
\end{equation}

Let $J=\int_0^\infty e^{-u}/(u+s)\,du=e^sE_1(s)$, where $E_1$ is the exponential integral. Integration by parts gives $I_0=1/s-J$. The identity $u^2=(u+s)^2-2s(u+s)+s^2$ gives
\begin{equation}
I_2=1-2sJ+s^2I_0=1+s-(s^2+2s)J .
\end{equation}
For $s\gg1$, expand $(u+s)^{-2}=s^{-2}(1-2u/s+\dots)$ and use $\int_0^\infty u^je^{-u}du=j!$:
\begin{equation}
F\simeq\frac{2(1-2/s)}{2-12/s}\simeq1+\frac4s=1+\frac{2}{q_sd}.
\label{Fexp}
\end{equation}
Hence $F\to1$, which proves (\ref{law}).

The result is a random walk in angle. A typical collision deflects the electron by an angle of order $1/(k_Fd)$ (root mean square $1/(\sqrt2k_Fd)$ in the limit (\ref{law}), since $\langle\theta^2\rangle/2\simeq\tau_q/\tau_t$), enough to end its original momentum state but hardly enough to change its current. Since squared deflections add, about $(k_Fd)^2$ collisions are needed to turn the velocity through an angle of order one.

\subsection{When screening is weak}

The factor $F$ exceeds one at every finite $s$. In (\ref{F}), $2/F$ is the mean of $u^2$ with weight $e^{-u}/(u+s)^2$. Compared with the weight $e^{-u}$, for which the mean is 2, the extra decreasing factor favours small $u$ and lowers the mean. Physically, scattering with small momentum transfer is then enhanced relative to scattering with large transfer.

For $s\ll1$, $I_0\simeq1/s$ and $I_2\simeq1$, so $F\simeq2/s=1/(q_sd)$ at leading order. At $k_Fd=200$ and $q_sd=0.1$, numerical integration over angle gives a ratio $12.9$ times $(2k_Fd)^2$. Raising the density at fixed $d$ and $m/\kappa$ increases $k_Fd$ but leaves $q_sd$ unchanged. The ratio then approaches $(2k_Fd)^2F(2q_sd)$, and (\ref{law}) is not reached.

\subsection{Perfect screening at finite $k_Fd$}

If $q_sd\to\infty$, the denominator of (\ref{screened}) is constant. Put $x=\sin(\theta/2)$ and $z=4k_Fd$, so that $d\theta=2\,dx/\sqrt{1-x^2}$ and $1-\cos\theta=2x^2$. Using $1/\sqrt{1-x^2}=1+x^2/2+\dots$ and dropping exponentially small terms,
\begin{equation}
\frac{\tau_t}{\tau_q}
=\frac{2(1/z+1/z^3+\dots)}{4(2/z^3+12/z^5+\dots)}
\simeq\frac{z^2}{4}\Bigl(1-\frac5{z^2}\Bigr)
=(2k_Fd)^2-\frac54 .
\end{equation}
The omitted terms vanish as $(k_Fd)^{-2}$. Finite angles are thus a minor correction once $k_Fd$ is several units; at large $d$ finite screening matters more, because its relative correction in (\ref{Fexp}) falls only as $1/d$.

\section{A modulation-doped GaAs channel}

Take rough typical values for a GaAs/AlGaAs channel at $1.5$ K: $m=0.067$, $\kappa=12.9$, $n=N=3\times10^{11}$ cm$^{-2}$ and $d=40$ nm. Then
\begin{equation}
k_F=\sqrt{2\pi(0.003)}=0.1373\ \text{nm}^{-1},\qquad
q_s=\frac{2(0.067)}{12.9\,a_0}=0.1963\ \text{nm}^{-1},
\end{equation}
where $a_0$ is the Bohr radius in nm. These give $k_Fd=5.49$ and $q_sd=7.85$. The limiting law is $(2\times5.492)^2=120.6$, and $F(15.7)=1.237$ raises it to $149$. Numerical integration of (\ref{tq}) and (\ref{tt}) over all angles gives $148$. The bare law is therefore $18\%$ below the model's full ratio. These numbers depend on random-phase screening, and the gas has $r_s\approx1$. A local-field correction fixed by the compressibility turns the denominator $q_s+q$ into $q_s+cq$, with $c=1-q_s/(\pi k_F)=0.55$ from exchange alone and about $0.53$ with correlation; the ratio then falls to about $135$, and the bare law lies $11\%$ below it.

The lifetimes are $\tau_q=0.755$ ps and $\tau_t=112$ ps, and the mobility is $2.9\times10^6$ cm$^2$/Vs. The condition $\omega_c\tau_q=1$ is met near $0.5$ T. With density fixed, the full ratio divided by $(2k_Fd)^2$ falls from $1.23$ at $40$ nm to $1.06$ at $160$ nm and $1.02$ at $640$ nm, in line with the $1/d$ correction. These larger distances belong to the model only. When the donors supply the electrons, the potential drop $4\pi nd/\kappa$ across the spacer is $0.17$ eV at $40$ nm but $0.67$ eV at $160$ nm and $2.7$ eV at $640$ nm, well above a conduction-band offset of roughly $0.3$ eV, so a real modulation-doped channel loses density as $d$ grows.

\subsection{Limits of the collision picture}

For strong screening, $|V|=(\pi/m)e^{-qd}$. Equation (\ref{tq}) then gives $1/\tau_q=\pi N/(2mk_Fd)$, so the quantum mean free path is
\begin{equation}
l_q=\frac{k_F\tau_q}{m}=\frac{2k_F^2d}{\pi N}=4d\,\frac nN .
\end{equation}
With the finite $q_s$ of the example, $l_q=179$ nm, or $4.5d$. The potential varies over lengths of order $d$, so successive collisions are separated only moderately well, and increasing $d$ does not improve this. Linear screening is better founded: the root-mean-square potential, from $N\int|V|^2d^2q/(2\pi)^2$, is $0.08$ of the Fermi energy. The gas is strongly degenerate, with $k_BT/E_F=0.012$.

\subsection{Finite channel thickness}

Let the electrons have the depth distribution $b^3z^2e^{-bz}/2$, with mean depth $3/b$. The fraction lying beyond $z=t/b$ is $h(t)=e^{-t}(1+t+t^2/2)$, and $\int_0^\infty h^2dt=33/16$. If the electric field vanishes deep in the GaAs, its value at depth $z$ is $4\pi nh/\kappa$. The field energy per electron is then $(2\pi n/\kappa b)(33/16)$, and the kinetic energy is $b^2/8m$. Minimising their sum gives $b^3=33\pi mn/(2\kappa)$ and a mean depth of $12.1$ nm. This is a rough model. Its subband lies only about $7$ meV below the bulk band edge, less than $E_F=10.7$ meV, so a single subband with no depletion field is not fully consistent at this density. Self-consistent wells, with or without exchange-correlation and a depletion charge of $5\times10^{10}$ cm$^{-2}$, have lowest-subband mean depths of about $10$ to $11$ nm with a hard wall, and about $1.5$ nm less, measured from the interface, with a barrier of $0.27$ eV.

Keep the mean electron--donor distance at $40$ nm. The donor potential, averaged over depth, is then unchanged to first order in $q$. The electron--electron interaction is multiplied, to first order in $q$, by $1-q\langle|z-z'|\rangle$, where $\langle|z-z'|\rangle=(2/b)\int h(1-h)\,dt=15/(8b)$, since $\int_0^\infty h\,dt=3$. The screening denominator becomes $q_s+cq$ with $c=1-15q_s/(8b)=-0.48$, and the correction in (\ref{Fexp}) becomes $2c/(q_sd)=-0.12$. This predicts a ratio of about $106$; numerical integration with the full depth averages gives $110$. The agreement is partly accidental, because higher-order terms of opposite sign are each of order ten: the exact electron--electron average alone gives $118$, and the depth average of the donor potential then lowers it to $110$. The lowest subbands of the thinner self-consistent wells give $116$ to $121$. The closeness to the bare law is a cancellation between thickness and finite screening.

\subsection{Comparison with real channels}

Besides having finite thickness, real channels can depart from the model by containing other impurities and by having donor charges that are not independent. Add a rough background of $10^{14}$ cm$^{-3}$ charged impurities within $L=500$ nm on each side. Summing over layers replaces $Ne^{-2qd}$ in the rates by $10^{14}$ cm$^{-3}$ times $(1-e^{-2qL})/q$. Close impurities cause large deflections, and for the zero-thickness sheet the ratio falls from $148$ to $123$. With the depth distribution above it falls from $110$ to about $95$. The Born approximation is poor for the closest impurities: exact phase shifts in the same screened potential, used for the transport rate, move the zero-thickness value to about $130$ for repulsive and $120$ for attractive charges, and the finite-thickness value to $96$ or $97$.

If there are many more donors than charges, the charges can rearrange until they freeze, here at a rough $100$ K. Their mutual repulsion, less the image in the gas treated as a perfect conductor, is $v(q)=2\pi(1-e^{-2qd})/(\kappa q)$. For small density fluctuations, the interaction and ideal-gas entropy give each mode a quadratic free energy proportional to $v+k_BT_f/N$. Equipartition then multiplies $|V|^2$ by
\begin{equation}
S(q)=\frac1{1+Nv(q)/k_BT_f}.
\end{equation}
Since $v$ decreases with $q$, small-angle scattering is suppressed most: $\tau_q$ grows by a factor $13.6$ and $\tau_t$ by $7.7$, and the ratio without background becomes $83$. This linear estimate is approximate at such coupling, because it omits short-range correlation: at $q=0.057$ nm$^{-1}$ it gives $S=0.19$, while a Monte Carlo simulation of the charges gives $0.22$.

The two effects reinforce each other. The correlated donors give rates $1/(0.755\times13.6)=0.097$ ps$^{-1}$ and $1/(111.6\times7.67)=0.00117$ ps$^{-1}$. The background adds about $0.02$ and $0.00197$ ps$^{-1}$. The combined ratio is $0.117/0.00314$, a little under $40$. The background quantum rate grows as $\ln L$, so this value runs from $36$ at $L=150$ nm to $40$ at $5000$ nm; beyond the Born approximation it lies between about $35$ for attractive and $46$ for repulsive impurities. These values are for zero thickness; with the depth distribution above the combined ratio is about $32$. For the zero-thickness sheet of this example, a ratio as large as (\ref{law}) needs donors that are at most weakly correlated and a background supplying no more than about a fifth of $1/\tau_t$, or about a tenth with the local-field correction. With finite thickness even clean, uncorrelated donors barely reach it or fall short. Phonons and interface roughness are left out of these estimates, and so, except where noted, are corrections to random-phase screening.

Numbers in the example were calculated in double precision.
